# Effective permittivity of voxelised grains: Fourier iteration and permittivity contrast: a program that tests the result

```python
"""Effective permittivity of a periodic voxel structure by Fourier iteration.

Result under test: E_new = E0 - P[(eps - ref) E]/ref converges for
ref > b/2, and with ref = (a+b)/2 its residual falls at least as fast as
((kappa-1)/(kappa+1))^n; conjugate gradients (CG) on P eps E = 0 obey
2 sqrt(kappa) ((sqrt(kappa)-1)/(sqrt(kappa)+1))^n.
eps: relative permittivity (scalar or symmetric tensor per voxel), with
eigenvalues in [a,b]; kappa = b/a; ref: reference permittivity;
E0: unit mean field; P: orthogonal projector on zero-mean gradient fields.
Energy estimate: <E.eps.E>; flux estimate: <E0.eps.E>; <> is a cell mean.
"""
import numpy as np
from scipy import constants, fft, integrate, linalg
from scipy.sparse.linalg import LinearOperator, cg


def unit_waves(shape, lengths=None):
    """Unit wavevectors; zero for the mean and for Nyquist waves."""
    lengths = lengths or (1.0,) * len(shape)
    integers = [np.fft.fftfreq(n) * n for n in shape]
    integers[-1] = np.fft.rfftfreq(shape[-1]) * shape[-1]
    waves = np.array(np.meshgrid(
        *[m / length for m, length in zip(integers, lengths)], indexing="ij"))
    keep = np.ones(waves.shape[1:])
    for axis, (m, n) in enumerate(zip(integers, shape)):
        if n % 2 == 0:
            view = [None] * len(shape)
            view[axis] = slice(None)
            keep = keep * (np.abs(np.abs(m) - n / 2) > 0.25)[tuple(view)]
    size = np.sqrt((waves**2).sum(axis=0))
    size[size == 0] = np.inf
    return waves / size * keep


def project(field, waves):
    axes = tuple(range(1, field.ndim))
    spectrum = fft.rfftn(field, axes=axes)
    longitudinal = (waves * spectrum).sum(axis=0)
    return fft.irfftn(waves * longitudinal, s=field.shape[1:], axes=axes)


def times(eps, field):
    if eps.ndim == field.ndim - 1:
        return eps * field
    return np.einsum("ij...,j...->i...", eps, field)


def inner(u, v):
    return float(np.sum(u * v) / u[0].size)


def norm(u):
    return np.sqrt(inner(u, u))


def uniform(shape, axis):
    field = np.zeros((len(shape),) + tuple(shape))
    field[axis] = 1.0
    return field


def basic(eps, ref, axis, waves, tol=1e-6, maxit=10000):
    """Lippmann-Schwinger iteration; returns the field and step sizes."""
    shape = eps.shape[-(waves.ndim - 1):]
    applied = uniform(shape, axis)
    field, steps = applied.copy(), []
    for _ in range(maxit):
        new = applied - project(times(eps, field) - ref * field, waves) / ref
        steps.append(norm(new - field))
        if steps[-1] <= tol * steps[0]:
            return field, steps
        field = new
    return field, steps


def conjugate(eps, axis, waves, tol=1e-6, maxit=3000):
    """CG in the gradient space; returns energy, field and update count."""
    shape = eps.shape[-(waves.ndim - 1):]
    field = uniform(shape, axis)
    residual = -project(times(eps, field), waves)
    direction = residual.copy()
    square = inner(residual, residual)
    target, count = tol**2 * square, 0
    while square > target and count < maxit:
        image = project(times(eps, direction), waves)
        length = square / inner(direction, image)
        field += length * direction
        residual -= length * image
        new_square = inner(residual, residual)
        direction = residual + new_square / square * direction
        square, count = new_square, count + 1
    assert square <= target
    return inner(field, times(eps, field)), field, count


def finite_volume(eps):
    """Cell-centred finite volumes, mean field along the last axis."""
    faces = [2 * eps * np.roll(eps, -1, d) / (eps + np.roll(eps, -1, d))
             for d in range(3)]

    def operator(vector):
        phi = vector.reshape(eps.shape)
        total = np.zeros(eps.shape)
        for d in range(3):
            flow = faces[d] * (np.roll(phi, -1, d) - phi)
            total += np.roll(flow, 1, d) - flow
        return total.ravel()

    rhs = (np.roll(faces[2], 1, 2) - faces[2]).ravel()
    matrix = LinearOperator((eps.size, eps.size), matvec=operator, dtype=float)
    solution, info = cg(matrix, rhs, maxiter=3000)
    assert info == 0
    phi = solution.reshape(eps.shape)
    energy = 0.0
    for d in range(3):
        local = (d == 2) - (np.roll(phi, -1, d) - phi)
        energy += np.mean(faces[d] * local**2)
    return energy


def grain_labels(n, grains, rng):
    """Periodic Voronoi grains in a unit cube."""
    centres = (np.arange(n) + 0.5) / n
    best = np.full((n, n, n), np.inf)
    labels = np.zeros((n, n, n), dtype=int)
    for g, seed in enumerate(rng.random((grains, 3))):
        d = centres[None, :] - seed[:, None]
        d = (d - np.round(d))**2
        distance = d[0][:, None, None] + d[1][None, :, None] + d[2]
        labels[distance < best] = g
        best = np.minimum(best, distance)
    return labels


# ---- Dense check on a small odd grid, without any Fourier transform
rng = np.random.default_rng(4)
m = 7
offset = np.arange(m)[:, None] - np.arange(m)[None, :]
sine = np.sin(np.pi * offset / m)
sine[offset == 0] = 1.0
derivative = np.where(offset == 0, 0.0, 0.5 * (-1.0)**offset / sine)
one = np.eye(m)
gradient = np.vstack([np.kron(np.kron(derivative, one), one),
                      np.kron(np.kron(one, derivative), one),
                      np.kron(np.kron(one, one), derivative)])
basis = linalg.orth(gradient, rcond=1e-10)
assert basis.shape[1] == m**3 - 1
small_waves = unit_waves((m, m, m))


def dense_spectrum(eps):
    """Eigenvalues of P eps P, source weights and effective permittivity."""
    fields = basis.reshape(3, m, m, m, -1)
    if eps.ndim == 3:
        image = eps[None, ..., None] * fields
    else:
        image = np.einsum("ijxyz,jxyzb->ixyzb", eps, fields)
    matrix = basis.T @ image.reshape(3 * m**3, -1)
    values, vectors = np.linalg.eigh((matrix + matrix.T) / 2)
    applied = uniform((m, m, m), 2)
    source = times(eps, applied)
    weights = (vectors.T @ (basis.T @ source.ravel()))**2 / m**3
    return values, weights, inner(applied, source) - np.sum(weights / values)


small_high = rng.random((m, m, m)) < 0.2
small = np.where(small_high, 10.0, 1.0)
values, weights, dense_eff = dense_spectrum(small)
assert values[0] > 1 - 1e-9 and values[-1] < 10 + 1e-9
assert abs(conjugate(small, 2, small_waves, 1e-9)[0] - dense_eff) < 1e-8
silent = np.abs(values - 1.0) < 1e-9
least_silent = m**3 - 1 - 3 * small_high.sum()
assert least_silent > 0 and silent.sum() >= least_silent
assert weights[silent].sum() < 1e-12 * weights.sum()
steps = np.array(basic(small, 5.5, 2, small_waves, 0.0, 30)[1])
predicted = [np.sqrt(np.sum(weights * (1 - values / 5.5)**(2 * n))) / 5.5
             for n in range(30)]
assert np.allclose(steps, predicted, rtol=1e-7, atol=1e-12)
excited = values[weights > 1e-10 * weights.sum()]
steps = basic(small, 0.55 * values[-1], 2, small_waves, 1e-8, 2000)[1]
assert steps[-1] <= 1e-8 * steps[0]
steps = basic(small, 0.45 * excited[-1], 2, small_waves, 0.0, 200)[1]
assert steps[-1] > 1e3 * steps[0]

root = rng.normal(size=(3, 3, m, m, m))
tensor = np.einsum("ikxyz,jkxyz->ijxyz", root, root)
tensor += np.eye(3)[:, :, None, None, None]
local_values = np.linalg.eigvalsh(np.moveaxis(tensor, (0, 1), (3, 4)))
tensor_values, _, tensor_eff = dense_spectrum(tensor)
assert tensor_values[0] >= local_values.min() - 1e-9
assert tensor_values[-1] <= local_values.max() + 1e-9
assert abs(conjugate(tensor, 2, small_waves, 1e-9)[0] - tensor_eff) < 1e-7

# ---- Continuum results: laminate and two-dimensional checkerboard
layers = np.where(np.arange(9) < 4, 20.0, 4.0)
laminate = layers[:, None, None] * np.ones((9, 3, 3))
layer_waves = unit_waves(laminate.shape)
assert abs(conjugate(laminate, 0, layer_waves, 1e-9)[0]
           - 1 / np.mean(1 / layers)) < 1e-8
assert abs(conjugate(laminate, 1, layer_waves)[0] - layers.mean()) < 1e-8
board_errors = []
for n in (16, 64, 256):
    half = np.arange(n) < n // 2
    board = np.where(half[:, None] == half[None, :], 4.0, 1.0)
    value = conjugate(board, 0, unit_waves(board.shape), 1e-8)[0]
    board_errors.append(value / 2.0 - 1)
assert abs(board_errors[2]) < 0.01
assert abs(board_errors[2]) <= abs(board_errors[0]) / 4 + 1e-7

# ---- Grain structure; material values are rough
cell_nm, n, grains = 6.0, 21, 24
high, low = 20.0, 4.0
labels = grain_labels(n, grains, np.random.default_rng(11))
is_high = labels < grains // 2
eps = np.where(is_high, high, low)
waves = unit_waves(eps.shape)
fraction = is_high.mean()
columns, diagonal = [], []
for axis in range(3):
    energy, field, cg_coarse = conjugate(eps, axis, waves, 1e-9)
    columns.append(times(eps, field).mean(axis=(1, 2, 3)))
    diagonal.append(energy)
effective = np.array(columns)
assert np.allclose(effective, effective.T, atol=1e-6)
coarse, exact_field = energy, field
series, parallel = 1 / np.mean(1 / eps), eps.mean()
assert series < coarse < parallel

# Contrast law, phase exchange and monotone slowing
ref = (high + low) / 2
t5 = (high - low) / (high + low)
steps5 = np.array(basic(eps, ref, 2, waves, 0.0, 20)[1])
swapped = np.array(basic(high + low - eps, ref, 2, waves, 0.0, 20)[1])
eps50 = np.where(is_high, 50.0, 1.0)
steps50 = np.array(basic(eps50, 25.5, 2, waves, 0.0, 20)[1])
powers = np.arange(1, 21)
geometry = steps5 / t5**powers
assert np.allclose(steps5, swapped, rtol=1e-7)
assert np.allclose(geometry, steps50 / (49 / 51)**powers, rtol=1e-7)
ratios = geometry[1:] / geometry[:-1]
assert np.all(np.diff(ratios) > -1e-7) and ratios.max() <= 1 + 1e-9

# Energy error, its bound, and the equal flux estimate after twice the sweeps
early = basic(eps, ref, 2, waves, 0.0, 4)[0]
later = basic(eps, ref, 2, waves, 0.0, 8)[0]
early_energy = inner(early, times(eps, early))
early_flux = times(eps, early)[2].mean()
error = early - exact_field
energy_error = early_energy - coarse
error_bound = norm(project(times(eps, early), waves))**2 / low
assert abs(energy_error - inner(error, times(eps, error))) < 1e-7
assert 0 < energy_error <= error_bound
assert abs(early_energy - times(eps, later)[2].mean()) < 1e-9

# Sensitivities against finite differences
square_field = (exact_field**2).sum(axis=0)
sense_high = np.mean(square_field * is_high)
sense_low = np.mean(square_field * ~is_high)
for mask, slope in ((is_high, sense_high), (~is_high, sense_low)):
    up = conjugate(eps + 0.01 * mask, 2, waves, 1e-8)[0]
    down = conjugate(eps - 0.01 * mask, 2, waves, 1e-8)[0]
    assert abs((up - down) / 0.02 - slope) < 1e-4

# Iteration counts against contrast
tol, table = 1e-6, []
for kappa in (2.0, 5.0, 20.0, 80.0, 320.0):
    medium = np.where(is_high, kappa, 1.0)
    history = basic(medium, (kappa + 1) / 2, 2, waves, tol)[1]
    assert history[-1] <= tol * history[0]
    value, _, cg_count = conjugate(medium, 2, waves, tol)
    root_k = np.sqrt(kappa)
    bound = int(np.ceil(np.log(1 / tol) / np.log((kappa + 1) / (kappa - 1))))
    cg_bound = int(np.ceil(np.log(2 * root_k / tol)
                           / np.log((root_k + 1) / (root_k - 1))))
    count = len(history) - 1
    assert count <= bound and cg_count <= cg_bound
    if kappa >= 20:
        assert cg_count < count
    table.append((kappa, value, count, bound, cg_count, cg_bound))
last_factor = history[-1] / history[-2] * (kappa + 1) / (kappa - 1)
growth = np.log(table[-1][2] / table[-2][2]) / np.log(4)
cg_growth = np.log(table[-1][4] / table[-2][4]) / np.log(4)

# Voxel refinement and an independent discretisation
fine_eps = eps.repeat(3, 0).repeat(3, 1).repeat(3, 2)
fine_waves = unit_waves(fine_eps.shape)
fine, fine_field, cg_fine = conjugate(fine_eps, 2, fine_waves, tol)
basic_fine = len(basic(fine_eps, ref, 2, fine_waves, tol)[1]) - 1
assert basic_fine <= table[1][3] and cg_fine <= table[1][5]
volume_coarse, volume_fine = finite_volume(eps), finite_volume(fine_eps)
assert abs(volume_fine - fine) < 0.6 * abs(volume_coarse - coarse)
assert abs(volume_fine / fine - 1) < 0.04

# ---- Effects left out of the periodic, isotropic, sharp-grain model
mirrored = np.concatenate([eps, eps[:, :, ::-1]], axis=2)
film, film_field, _ = conjugate(
    mirrored, 2, unit_waves(mirrored.shape, (1.0, 1.0, 2.0)), 1e-9)
assert np.allclose(film_field[2, :, :, :n].mean(axis=2), 1.0, atol=1e-7)

samples, fractions = [], []
for seed in range(20, 28):
    other = grain_labels(n, grains, np.random.default_rng(seed)) < grains // 2
    samples.append(conjugate(np.where(other, high, low), 2, waves)[0])
    fractions.append(other.mean())

along, across = 16.0, 22.0
axes = np.random.default_rng(5).normal(size=(grains, 3))
axes /= np.linalg.norm(axes, axis=1)[:, None]
tensors = (across * np.eye(3)
           + (along - across) * axes[:, :, None] * axes[:, None, :])
tensors[grains // 2:] = low * np.eye(3)
crystal = np.ascontiguousarray(np.moveaxis(tensors[labels], (3, 4), (0, 1)))
crystal_mean = np.mean([conjugate(crystal, d, waves)[0] for d in range(3)])

diffuse = eps.copy()
for axis in range(3):
    diffuse = (np.roll(diffuse, 1, axis) + 2 * diffuse
               + np.roll(diffuse, -1, axis)) / 4
diffuse_eff = conjugate(diffuse, 2, waves)[0]

warming, coefficient = 60.0, 1e-4
warm_shift = sense_high * high * coefficient * warming
silica, interlayer_nm = 3.9, 0.5
eot = cell_nm * silica / fine

voltage, strength = 1.0, 10.0
mean_field = voltage / (cell_nm * 1e-9) / 1e8
fine_low = fine_eps == low
local_fine = np.sqrt((fine_field**2).sum(axis=0))[fine_low]
local_coarse = np.sqrt(square_field)[~is_high]
top_fine = np.percentile(local_fine, 99)
top_coarse = np.percentile(local_coarse, 99)

barrier, mass, attempts = 1.5, 0.15, 1e13
thickness = cell_nm * 1e-9


def decay(x):
    remaining = (barrier - voltage * x / thickness) * constants.e
    return np.sqrt(2 * mass * constants.m_e * remaining) / constants.hbar


transmission = np.exp(-2 * integrate.quad(decay, 0, thickness)[0])
leak_rate = attempts * transmission
displacement = constants.epsilon_0 * fine * voltage / thickness
leak_current = displacement * leak_rate * 1e-4

# ---- Printed results
print(f"small grid: gradient modes {len(values)}, silent {silent.sum()}, "
      f"guaranteed silent {least_silent}")
print(f"small grid: phases 1 and 10, excited eigenvalues "
      f"{excited[0]:.4f} to {excited[-1]:.4f}")
print(f"small grid: effective permittivity, dense {dense_eff:.6f}")
print("checkerboard 4:1, relative error at 16, 64, 256 voxels per side: "
      + ", ".join(f"{e:.2e}" for e in board_errors))
print(f"cell edge {cell_nm:.1f} nm, grains {grains}, voxels per edge {n}, "
      f"voxel {cell_nm / n:.3f} nm")
print(f"equal-volume cube edge of a grain {cell_nm / grains**(1/3):.2f} nm")
print(f"permittivities {high:.1f} and {low:.1f}, contrast {high/low:.1f}, "
      f"high-phase volume fraction {fraction:.4f}")
print(f"reference permittivity {ref:.1f}, contrast parameter t {t5:.4f}")
print("effective permittivity x, y, z (21 grid): "
      + ", ".join(f"{v:.4f}" for v in diagonal))
print(f"largest off-diagonal element (21 grid) "
      f"{np.abs(effective - np.diag(np.diag(effective))).max():.4f}")
print(f"series bound {series:.4f}, parallel bound {parallel:.4f}")
print(f"z value: Fourier 21 grid {coarse:.4f}, 63 grid {fine:.4f}")
print(f"z value: finite volume 21 grid {volume_coarse:.4f}, "
      f"63 grid {volume_fine:.4f}")
print(f"relative gap of the two methods on 63 grid "
      f"{100 * (volume_fine / fine - 1):.2f} %")
print(f"after 4 sweeps: energy estimate {early_energy:.6f}, "
      f"flux estimate {early_flux:.6f}")
print(f"after 4 sweeps: energy error {energy_error:.3e}, "
      f"guaranteed bound {error_bound:.3e}")
print(f"after 4 sweeps: flux error {early_flux - coarse:.3e}")
print("geometric factors g1, g2, g5, g10, g20: "
      + ", ".join(f"{geometry[i-1]:.5f}" for i in (1, 2, 5, 10, 20)))
print(f"ratios g2/g1 {ratios[0]:.4f}, g20/g19 {ratios[-1]:.4f}, "
      f"last at contrast 320 {last_factor:.4f}")
print(f"relative residual tolerance {tol:.0e}")
print("contrast | eff/low | basic | basic bound | CG | CG bound")
for row in table:
    print("%8.0f | %7.4f | %5d | %5d | %3d | %3d" % row)
print(f"growth exponent of counts, contrast 80 to 320: "
      f"basic {growth:.3f}, CG {cg_growth:.3f}")
print(f"contrast 5 on 63 grid: basic {basic_fine}, CG {cg_fine} updates")
print(f"sensitivity to high phase {sense_high:.4f}, low {sense_low:.4f}")
print(f"film with electrodes (21 grid) {film:.4f}, "
      f"shift {100 * (film / coarse - 1):.2f} %")
print(f"8 other cells: mean {np.mean(samples):.3f}, standard deviation "
      f"{np.std(samples, ddof=1):.3f}")
print(f"8 other cells: high-phase fraction {min(fractions):.3f} to "
      f"{max(fractions):.3f}")
print(f"grain anisotropy {along:.0f} along, {across:.0f} across: "
      f"direction-mean shift "
      f"{100 * (crystal_mean / np.mean(diagonal) - 1):.2f} %")
print(f"interfaces smoothed by arithmetic mean: z value {diffuse_eff:.4f}, "
      f"shift {100 * (diffuse_eff / coarse - 1):.2f} %")
print(f"warming {warming:.0f} K at {coefficient:.0e} per K in high phase: "
      f"shift {100 * warm_shift / coarse:.2f} %")
print(f"equivalent oxide thickness {eot:.3f} nm (SiO2 {silica}), with "
      f"{interlayer_nm} nm interlayer {eot + interlayer_nm:.3f} nm")
print(f"bias {voltage:.1f} V, mean field {mean_field:.3f} MV/cm")
print(f"low phase: mean field magnitude {mean_field * local_fine.mean():.3f} "
      f"MV/cm (63 grid)")
print(f"low phase: 99th percentile {mean_field * top_coarse:.3f} (21 grid), "
      f"{mean_field * top_fine:.3f} MV/cm (63 grid)")
print(f"rough silica breakdown strength {strength:.0f} MV/cm, "
      f"99th percentile share {100 * mean_field * top_fine / strength:.1f} %")
print(f"tunnelling inputs: barrier {barrier} eV, mass {mass} m_e, "
      f"attempt rate {attempts:.0e} 1/s")
print(f"WKB transmission {transmission:.2e}, leak rate {leak_rate:.2e} 1/s, "
      f"current {leak_current:.2e} A/cm2")
print("all assertions hold")
```

Running it gives:

```
small grid: gradient modes 342, silent 189, guaranteed silent 189
small grid: phases 1 and 10, excited eigenvalues 1.1257 to 8.0146
small grid: effective permittivity, dense 1.432931
checkerboard 4:1, relative error at 16, 64, 256 voxels per side: 4.17e-03, 3.84e-04, 3.22e-05
cell edge 6.0 nm, grains 24, voxels per edge 21, voxel 0.286 nm
equal-volume cube edge of a grain 2.08 nm
permittivities 20.0 and 4.0, contrast 5.0, high-phase volume fraction 0.5337
reference permittivity 12.0, contrast parameter t 0.6667
effective permittivity x, y, z (21 grid): 10.7977, 10.3658, 10.6759
largest off-diagonal element (21 grid) 0.2637
series bound 6.9807, parallel bound 12.5399
z value: Fourier 21 grid 10.6759, 63 grid 10.6656
z value: finite volume 21 grid 10.4004, 63 grid 10.6042
relative gap of the two methods on 63 grid -0.58 %
after 4 sweeps: energy estimate 10.678201, flux estimate 10.713090
after 4 sweeps: energy error 2.255e-03, guaranteed bound 4.622e-03
after 4 sweeps: flux error 3.714e-02
geometric factors g1, g2, g5, g10, g20: 0.55783, 0.25455, 0.08604, 0.03544, 0.01821
ratios g2/g1 0.4563, g20/g19 0.9619, last at contrast 320 0.9996
relative residual tolerance 1e-06
contrast | eff/low | basic | basic bound | CG | CG bound
       2 |  1.4805 |    10 |    13 |   8 |   9
       5 |  2.6690 |    26 |    35 |  14 |  16
      20 |  7.6826 |    95 |   139 |  29 |  36
      80 | 26.4054 |   353 |   553 |  55 |  75
     320 | 99.7958 |  1305 |  2211 | 105 | 156
growth exponent of counts, contrast 80 to 320: basic 0.943, CG 0.466
contrast 5 on 63 grid: basic 25, CG 14 updates
sensitivity to high phase 0.3679, low 0.8292
film with electrodes (21 grid) 10.8862, shift 1.97 %
8 other cells: mean 9.984, standard deviation 0.609
8 other cells: high-phase fraction 0.466 to 0.531
grain anisotropy 16 along, 22 across: direction-mean shift -1.06 %
interfaces smoothed by arithmetic mean: z value 11.2860, shift 5.71 %
warming 60 K at 1e-04 per K in high phase: shift 0.41 %
equivalent oxide thickness 2.194 nm (SiO2 3.9), with 0.5 nm interlayer 2.694 nm
bias 1.0 V, mean field 1.667 MV/cm
low phase: mean field magnitude 2.161 MV/cm (63 grid)
low phase: 99th percentile 3.615 (21 grid), 3.700 MV/cm (63 grid)
rough silica breakdown strength 10 MV/cm, 99th percentile share 37.0 %
tunnelling inputs: barrier 1.5 eV, mass 0.15 m_e, attempt rate 1e+13 1/s
WKB transmission 5.92e-11, leak rate 5.92e+02 1/s, current 9.32e-04 A/cm2
all assertions hold
```
